# Angular patterns of quadrupole emission and their isotropic sum: test program

```python
"""Angular patterns of pure quadrupole emission.

Result under test: a photon carrying M = m_initial - m_final along z has the
normalized, polarization-summed distribution (c = cos theta, s = sin theta)
    W_0     = 15/(8 pi)  s^2 c^2
    W_(+-1) =  5/(16 pi) (1 - 3 c^2 + 4 c^4)
    W_(+-2) =  5/(16 pi) (1 - c^4)
and the sum over all five M is 5/(4 pi), independent of direction.
T[M] are orthonormal symmetric traceless tensors, n is the photon direction,
k its wave number. The microscopic test uses d -> s emission in a Coulomb
potential -1/r, in atomic units, with the complete plane wave exp(-i k n.r)
and without the coupling of the electron spin to the field. Its larger k,
0.8 per bohr, is not the wave number of a photon from this transition and
tests only the symmetry of the spinless amplitude.
"""
from math import factorial
import numpy as np
from scipy.constants import fine_structure
from scipy.special import lpmv
from sympy import Rational
from sympy.physics.wigner import wigner_3j

PI = np.pi
M_VALUES = [-2, -1, 0, 1, 2]


def pattern(M, c):
    """Derived closed forms, per steradian."""
    if abs(M) == 0:
        return 15 / (8 * PI) * (1 - c**2) * c**2
    if abs(M) == 1:
        return 5 / (16 * PI) * (1 - 3 * c**2 + 4 * c**4)
    return 5 / (16 * PI) * (1 - c**4)


def harmonic(M, c, phi):
    """Spherical harmonic Y_2M with the Condon-Shortley phase."""
    a = abs(M)
    if a > 2:
        return 0 * c * phi
    norm = np.sqrt(5 / (4 * PI) * factorial(2 - a) / factorial(2 + a))
    y = norm * lpmv(a, 2, c) * np.exp(1j * a * phi)
    return y if M >= 0 else (-1)**a * np.conj(y)


def frame(c, phi):
    """Photon direction and two transverse linear polarizations."""
    s = np.sqrt(1 - c**2)
    n = np.array([s * np.cos(phi), s * np.sin(phi), c])
    e_theta = np.array([c * np.cos(phi), c * np.sin(phi), -s])
    e_phi = np.array([-np.sin(phi), np.cos(phi), 0.0])
    return n, e_theta, e_phi


T = {0: np.diag([-1, -1, 2]).astype(complex) / np.sqrt(6)}
for sign in (1, -1):
    T[sign] = -sign / 2 * np.array(
        [[0, 0, 1], [0, 0, sign * 1j], [1, sign * 1j, 0]])
    T[2 * sign] = 0.5 * np.array(
        [[1, sign * 1j, 0], [sign * 1j, -1, 0], [0, 0, 0]])

# Tensor basis: orthonormality, completeness, relation to Y_2M
gram = np.array([[np.vdot(T[a], T[b]) for b in M_VALUES] for a in M_VALUES])
assert np.allclose(gram, np.eye(5), atol=1e-14)
delta = np.eye(3)
complete = sum(np.einsum('ij,kl->ijkl', T[M], T[M].conj()) for M in M_VALUES)
expected = (0.5 * (np.einsum('ik,jl->ijkl', delta, delta)
                   + np.einsum('il,jk->ijkl', delta, delta))
            - np.einsum('ij,kl->ijkl', delta, delta) / 3)
assert np.allclose(complete, expected, atol=1e-14)
for c, phi in [(0.31, 0.4), (-0.72, 2.1), (0.9, 4.0)]:
    n = frame(c, phi)[0]
    for M in M_VALUES:
        assert np.isclose(n @ T[M] @ n,
                          np.sqrt(8 * PI / 15) * harmonic(M, c, phi))
        tensor_value = (np.linalg.norm(T[M] @ n)**2
                        - abs(n @ T[M] @ n)**2) * 5 / (4 * PI)
        assert np.isclose(tensor_value, pattern(M, c), atol=1e-14)
        # Squared angular momentum acting on Y_2M, from ladder operators
        up = (6 - M * (M + 1)) * abs(harmonic(M + 1, c, phi))**2
        down = (6 - M * (M - 1)) * abs(harmonic(M - 1, c, phi))**2
        level = M**2 * abs(harmonic(M, c, phi))**2
        assert np.isclose(((up + down) / 2 + level) / 6, pattern(M, c))

# Three-dimensional quadrature for the microscopic current amplitude
x, wx = np.polynomial.laguerre.laggauss(40)
cg, wc = np.polynomial.legendre.leggauss(30)
pg = 2 * PI * np.arange(40) / 40
R, C, P = (a.ravel() for a in np.meshgrid(0.75 * x, cg, pg, indexing='ij'))
weight = np.einsum('i,j,k->ijk', 0.75 * wx * (0.75 * x)**2, wc,
                   np.full(40, 2 * PI / 40)).ravel()
S = np.sqrt(1 - C**2)
unit = np.column_stack([S * np.cos(P), S * np.sin(P), C])
# Product of s and d radial functions; exp(-4r/3) is in the Laguerre weight
radial = 4 / (81 * np.sqrt(30)) * R**2 / np.sqrt(PI)
product = np.array([weight * radial * harmonic(M, C, P) for M in M_VALUES])


def current(n, k):
    """Vector <s|exp(-i k n.r) p|d,M>, valid for its transverse part."""
    return -1j * (product * np.exp(-1j * k * R * (unit @ n))) @ unit


# Long-wavelength amplitude against the second-moment formula
omega = 0.5 * (1 - 1 / 9)
k_small = fine_structure * omega
moments = np.einsum('mp,p,pi,pj->mij', product, R**2, unit, unit,
                    optimize=True)
for index, M in enumerate(M_VALUES):
    strength = np.vdot(T[M], moments[index])
    assert np.allclose(moments[index], strength * T[M], atol=1e-11)
n, e1, e2 = frame(0.37, 0.7)
direct = current(n, k_small) @ np.column_stack([e1, e2])
formula = -k_small * omega / 2 * np.einsum(
    'mij,j,ip->mp', moments, n, np.column_stack([e1, e2]))
long_wave_error = np.max(abs(direct - formula)) / np.max(abs(formula))
assert long_wave_error < 2e-4  # neglected terms are of order (k r)^2

# Normalized patterns from the complete plane wave, small and large k
nodes, node_weights = np.polynomial.legendre.leggauss(8)
pattern_errors = []
for k in (k_small, 0.8):
    linear = []
    for c in nodes:
        n, e1, e2 = frame(c, 0.7)
        linear.append(current(n, k) @ np.column_stack([e1, e2]))
    linear = np.array(linear)  # direction, M, polarization
    power = np.sum(abs(linear)**2, axis=2)
    total = 2 * PI * node_weights @ power
    assert np.allclose(total / total[0], 1, atol=1e-7)
    closed = np.array([[pattern(M, c) for M in M_VALUES] for c in nodes])
    pattern_errors.append(np.max(abs(power / total - closed)))
    assert pattern_errors[-1] < 1e-7
    circular = (linear[:, :, 0] - 1j * linear[:, :, 1]) / np.sqrt(2)
    for amplitude in (linear[:, :, 0], linear[:, :, 1], circular):
        summed = np.sum(abs(amplitude)**2 / total, axis=1)
        assert np.allclose(summed, 5 / (8 * PI), atol=1e-7)

# Coherent equal-amplitude superposition, using the last k and total
coherent = {}
for name, c, phi in [('x', 0.0, 0.0), ('y', 0.0, PI / 2), ('z', 1.0, 0.0)]:
    n, e1, e2 = frame(c, phi)
    field = current(n, 0.8).sum(axis=0) / np.sqrt(5)
    coherent[name] = 4 * PI * (abs(field @ e1)**2
                               + abs(field @ e2)**2) / total[0]
assert coherent['x'] < 1e-7
assert abs(coherent['y'] - 1) < 1e-6 and abs(coherent['z'] - 1) < 1e-6

# Normalization, five-pattern sum and the incorrect three-pattern sum
norms = [2 * PI * node_weights @ pattern(M, nodes) for M in range(3)]
assert np.allclose(norms, 1, atol=1e-13)
cgrid = np.linspace(-1, 1, 20001)
five = sum(pattern(M, cgrid) for M in M_VALUES)
three = sum(pattern(M, cgrid) for M in range(3))
assert np.allclose(five, 5 / (4 * PI), atol=1e-14)
assert np.allclose(three, (5 / 8 + 15 / 16 * (1 - cgrid**2) * cgrid**2) / PI)
# Variation over the sphere; the grid misses the exact maximum by < 1e-7
assert abs(np.ptp(three) - 15 / (64 * PI)) < 1e-7

# Unpolarized upper level: weight of each M for J = 5/2 -> 3/2
Ji, Jf = Rational(5, 2), Rational(3, 2)
level_weights = []
for M in M_VALUES:
    level_weights.append(sum(
        wigner_3j(Jf, 2, Ji, mf, M, -(mf + M))**2
        for mf in [Rational(j, 2) for j in (-3, -1, 1, 3)]
        if abs(mf + M) <= Ji))
assert all(w == Rational(1, 5) for w in level_weights)

# Detector cap around the axis: closed integrals against quadrature
half_angle = 30.0
c0 = np.cos(np.radians(half_angle))
d1, d3, d5 = 1 - c0, 1 - c0**3, 1 - c0**5
cap = [15 / 4 * (d3 / 3 - d5 / 5), 5 / 8 * (d1 - d3 + 4 * d5 / 5),
       5 / 8 * (d1 - d5 / 5)]
cap_nodes = (1 + c0) / 2 + (1 - c0) / 2 * nodes
for M in range(3):
    values = []
    for c in cap_nodes:
        n, e1, e2 = frame(c, 0.2)
        values.append(5 / (4 * PI) * (abs(e1 @ T[M] @ n)**2
                                      + abs(e2 @ T[M] @ n)**2))
    assert np.isclose(2 * PI * (1 - c0) / 2 * node_weights @ values, cap[M])
average_cap = (cap[0] + 2 * cap[1] + 2 * cap[2]) / 5
solid_fraction = (1 - c0) / 2
assert np.isclose(average_cap, solid_fraction)

# Extrema found on the grid, compared with stationary-point values
upper_half = cgrid[cgrid >= 0]
c_max0 = upper_half[np.argmax(pattern(0, upper_half))]
c_min1 = upper_half[np.argmin(pattern(1, upper_half))]
c_max2 = upper_half[np.argmax(pattern(2, upper_half))]
assert abs(c_max0**2 - 1 / 2) < 2e-4
assert abs(c_min1**2 - 3 / 8) < 2e-4
assert abs(c_max2) < 2e-4

print('4 pi W_M (dimensionless; isotropic emission = 1)')
print('theta (deg)   M=0      |M|=1    |M|=2    sum of five M')
for angle in (0, 30, 45, 60, 90):
    c = np.cos(np.radians(angle))
    v = [4 * PI * pattern(M, c) for M in range(3)]
    print(f'{angle:6d}     {v[0]:8.4f} {v[1]:8.4f} {v[2]:8.4f}'
          f' {v[0] + 2 * v[1] + 2 * v[2]:10.4f}')
for label, M, c in [('M=0 maximum', 0, c_max0), ('|M|=1 minimum', 1, c_min1),
                    ('|M|=2 maximum', 2, c_max2)]:
    print(f'{label}: theta = {np.degrees(np.arccos(c)):.2f} deg,'
          f' 4 pi W = {4 * PI * pattern(M, c):.4f}')
print(f'Sum of all five W_M = {five[0]:.6f} per sr')
print(f'Sum of only M=0,1,2, times 4 pi: min {4 * PI * three.min():.4f},'
      f' max {4 * PI * three.max():.4f}')
print('Weights of M=-2..2, unpolarized J=5/2 -> 3/2:',
      ', '.join(str(w) for w in level_weights))
print('Coherent equal-amplitude J=2 -> 0 state, 4 pi W along x, y, z:',
      ', '.join(f'{abs(coherent[a]):.4f}' for a in 'xyz'))
print(f'Detector half-angle = {half_angle:.1f} deg')
for M in range(3):
    print(f'Collected fraction, |M|={M}: {cap[M]:.6f}'
          f' (ratio to isotropic {cap[M] / solid_fraction:.4f})')
print(f'Collected fraction, average over five M: {average_cap:.6f}')
print(f'Solid-angle fraction of detector: {solid_fraction:.6f}')
print(f'Coulomb model: photon energy = {omega:.6f} hartree,'
      f' k = {k_small:.6f} per bohr')
print(f'Relative error of long-wavelength amplitude = {long_wave_error:.1e}')
print('Pattern errors below 1e-7 per sr at both k (small k and 0.8 per bohr):',
      all(error < 1e-7 for error in pattern_errors))
print('checks complete')
```

Output:

```
4 pi W_M (dimensionless; isotropic emission = 1)
theta (deg)   M=0      |M|=1    |M|=2    sum of five M
     0       0.0000   2.5000   0.0000     5.0000
    30       1.4062   1.2500   0.5469     5.0000
    45       1.8750   0.6250   0.9375     5.0000
    60       1.4063   0.6250   1.1719     5.0000
    90       0.0000   1.2500   1.2500     5.0000
M=0 maximum: theta = 45.00 deg, 4 pi W = 1.8750
|M|=1 minimum: theta = 52.24 deg, 4 pi W = 0.5469
|M|=2 maximum: theta = 90.00 deg, 4 pi W = 1.2500
Sum of all five W_M = 0.397887 per sr
Sum of only M=0,1,2, times 4 pi: min 2.5000, max 3.4375
Weights of M=-2..2, unpolarized J=5/2 -> 3/2: 1/5, 1/5, 1/5, 1/5, 1/5
Coherent equal-amplitude J=2 -> 0 state, 4 pi W along x, y, z: 0.0000, 1.0000, 1.0000
Detector half-angle = 30.0 deg
Collected fraction, |M|=0: 0.053456 (ratio to isotropic 0.7980)
Collected fraction, |M|=1: 0.121114 (ratio to isotropic 1.8080)
Collected fraction, |M|=2: 0.019627 (ratio to isotropic 0.2930)
Collected fraction, average over five M: 0.066987
Solid-angle fraction of detector: 0.066987
Coulomb model: photon energy = 0.444444 hartree, k = 0.003243 per bohr
Relative error of long-wavelength amplitude = 1.8e-05
Pattern errors below 1e-7 per sr at both k (small k and 0.8 per bohr): True
checks complete
```
